# Why Unpaired Excitons in a GaAs Quantum Well Condense Dark

**Question.** In a wide, biased GaAs quantum well, interband electron-hole exchange may separate bright from dark excitons by only a few microelectronvolts, less than the thermal energy even at 0.1 K. Why should so small a splitting decide the spin state of a whole condensate, and under what conditions does it do so?

**Answer.**

## The four spin states

Consider a (001) well whose lowest excitons contain a conduction electron of spin $\pm1/2$ and a heavy hole of spin $\pm3/2$. The conduction Bloch function is $S$-like. The heavy valence states are

$$
v_{+3/2}=-\frac{(X+iY)\uparrow}{\sqrt2},\qquad
v_{-3/2}=\frac{(X-iY)\downarrow}{\sqrt2}.
$$

A hole has the opposite angular momentum to the valence electron that is missing. Taking $v_{+3/2}$ away and adding an electron $\uparrow$ therefore gives $M=1/2-3/2=-1$. Taking $v_{-3/2}$ away and adding $\downarrow$ gives $M=+1$. In both cases the promoted electron keeps its spin, so an electric dipole can connect the two bands: these excitons are bright. The other two combinations have $M=\pm2$, require a spin flip, and are dark.

## Why exchange raises the bright pair

Write a pair state as $a_c^\dagger a_v|F\rangle$, where $|F\rangle$ has a filled valence band. The Coulomb interaction contains the term

$$
(c'v'|vc)\,a_{c'}^\dagger a_v^\dagger a_c a_{v'} ,
$$

with

$$
(c'v'|vc)=\iint \rho'^*(\mathbf r)V(\mathbf r-\mathbf r')\rho(\mathbf r')\,d^3r\,d^3r',
\qquad \rho=\sum_\sigma v_\sigma^*c_\sigma .
$$

The factor 1/2 in the interaction has cancelled against the identical term with the two particles relabelled. To find the sign, let the operators act for $v'\ne v$. Moving $a_{v'}$ past $a_c^\dagger$ gives one minus sign, and exchanging $a_{v'}$ with $a_v$ gives another:

$$
a_{c'}^\dagger a_v^\dagger a_c a_{v'}a_c^\dagger a_v|F\rangle
=-a_{c'}^\dagger a_v^\dagger a_{v'}a_v|F\rangle
=+a_{c'}^\dagger a_{v'}|F\rangle .
$$

For $v'=v$ the same positive term arises differently. The conduction-band energy includes a negative exchange energy with each filled valence state. One of those states is now empty, so its contribution must be removed, which adds $+(c'v|vc)$.

For a dark pair, $c$ and $v$ have opposite spinors. Then $\rho=0$ at every point, and both its shift and its coupling to other pairs vanish. For a bright pair,

$$
K=\sum_{\mathbf G\ne0}V(\mathbf G)|\rho(\mathbf G)|^2>0,
$$

because the Fourier components of the repulsive Coulomb interaction are positive. This is the short-range part of exchange, from within the crystal cell.

The two bright states could still couple to each other. Their transition densities are $\rho_{-1}=-(X-iY)S/\sqrt2$ and $\rho_{+1}=(X+iY)S/\sqrt2$. With $K_{ij}$ the Coulomb integral between $SX_i$ and $SX_j$, the coupling is

$$
\iint\rho_{+1}^*V\rho_{-1}
=-\tfrac12\left(K_{xx}-K_{yy}-2iK_{xy}\right).
$$

In an unbiased symmetric well, a fourfold rotation combined with reflection in the well plane takes $X\to Y$ and $Y\to-X$. It requires $K_{xx}=K_{yy}$ and $K_{xy}=-K_{xy}=0$, so the coupling vanishes and both bright states rise by $K$. A bias along the growth axis removes this symmetry and allows a nonzero $K_{xy}$, which splits the bright pair into $K\pm|K_{xy}|$. Because the Coulomb repulsion is positive, $|K_{xy}|<K$, and both levels stay above the dark pair. This bias-induced splitting is neglected below. In a model cell stretched by 20% along $x$ the coupling no longer vanishes. The bright pair then splits, while the dark pair stays unshifted.

## From the bulk splitting to the well

In the bulk, heavy and light holes are degenerate, and the two electron spins and four valence states form eight pairs. Their transition densities are combinations of three functions, $SX$, $SY$ and $SZ$. At most three pair states can therefore be shifted, and cubic symmetry makes those three shifts equal. The trace fixes their value:

- The two heavy-hole bright pairs contribute $2K$.
- The light state $[2Z\uparrow-(X+iY)\downarrow]/\sqrt6$ contributes $4K/6$ with an electron $\uparrow$ and $2K/6$ with an electron $\downarrow$, together $K$. Its partner contributes another $K$.

The total $4K$, shared by three states, gives $4K/3$ each. A heavy-hole bright exciton in a well thus has $3/4$ of the bulk shift for the same probability of electron-hole contact.

The contact probabilities differ. Exchange acts within about one cell, over which the exciton envelope is nearly constant, so the shift is proportional to the probability density for finding electron and hole together. In the bulk this is $1/(\pi a_B^3)$. In the well we approximate the envelope by the product $\phi(\boldsymbol\rho)f_e(z_e)f_h(z_h)$, which neglects correlation between the two carriers along the growth axis. The density then becomes $|\phi(0)|^2\int f_e^2f_h^2dz$. Hence

$$
\Delta=\frac34\,\Delta_{\rm bulk}\,\pi a_B^3|\phi(0)|^2
\int f_e^2f_h^2\,dz .
$$

Without retardation, the long-range part of exchange adds no shift at zero in-plane momentum. A polarization wave of wave number $Q$ carries charge proportional to $Q$, and a charged sheet has a Coulomb kernel proportional to $1/Q$. The energy is therefore proportional to $Q^2/Q=Q$ and vanishes as $Q\to0$. With retardation, the finite width of the well leaves a small upward shift of the bright level, about $0.16\ \mu\mathrm{eV}$ for the example below, which is neglected.

## Can interactions undo the choice?

Exciton-exciton interactions can be much larger than $\Delta$, so the single-exciton ordering does not settle the matter. Describe the condensate by a $2\times2$ matrix $\Psi_{sm}$, with $s$ the electron spin and $m$ the hole spin. Let $n=\sum_{sm}|\Psi_{sm}|^2$ be the density.

For pure heavy holes, and with interband exchange between different excitons neglected for now, the Coulomb interaction is unchanged by separate rotations of the electron spin and the two-valued hole spin. Two excitons in the same orbital must have a spin state symmetric under their interchange. Either both carrier pairs are triplets or both are singlets, with contact strengths $g_{TT}$ and $g_{SS}$. These strengths include the exchange of carriers between excitons.

The singlet-singlet amplitude follows from the antisymmetric symbol $\epsilon$:

$$
\frac12\sum_{ss'mm'}\epsilon_{ss'}\epsilon_{mm'}\Psi_{sm}\Psi_{s'm'}
=\det\Psi .
$$

The triplet-triplet weight is the remainder, $n^2-|\det\Psi|^2$. In mean field, the energy per area relative to non-interacting dark excitons is

$$
\frac EA=\frac{g_{TT}}2n^2+\frac{g_{SS}-g_{TT}}2|\det\Psi|^2
+\Delta n_{\rm bright}.
$$

If $s_1,s_2$ are the singular values of $\Psi$, then $|\det\Psi|=s_1s_2\le(s_1^2+s_2^2)/2=n/2$. Dark excitons alone reach both ends of this range. A condensate in one dark state has determinant zero, and an equal mixture of $M=+2$ and $M=-2$ has $|\det\Psi|=n/2$.

If $g_{SS}>g_{TT}$, the first choice minimizes the interaction. If $g_{SS}<g_{TT}$, the second does. Neither pays the bright cost, so the mean-field minimum is dark for either sign. A numerical minimization over all $\Psi$ agrees. With $(g_{SS}-g_{TT})n/2=\pm20\Delta$, the lowest spin-dependent energies per exciton are $0$ and $-5\Delta$, both reached by dark states.

This argument assumes that mean-field theory applies, and it needs a stable gas. In mean field, stability means $g_{TT}>0$ and $3g_{TT}+g_{SS}>0$, so that neither extreme collapses. It also needs excitons that have not bound into pairs. A singlet-singlet biexciton has equal weight on two bright and two dark spin combinations. It is half bright, and a binding energy far above $\Delta$ would put it below the dark exciton gas.

## Why $\Delta$ may be smaller than $kT$

Put $N$ bosons in one spatial orbital and ignore spin-dependent interactions. If $N_b$ are bright, they can be divided between two bright states in $N_b+1$ ways. The others can be divided between two dark states in $N-N_b+1$ ways. With $q=e^{-\Delta/kT}$, the weight is

$$
W(N_b)=(N_b+1)(N-N_b+1)q^{N_b}.
$$

When $N\gg1$ and $N\Delta\gg kT$, the important values of $N_b$ are small compared with $N$, and the second factor is nearly constant. Since $\sum_j(j+1)q^j=(1-q)^{-2}$,

$$
\langle N_b\rangle=q\frac{d}{dq}\ln(1-q)^{-2}
=\frac{2q}{1-q}=\frac{2}{e^{\Delta/kT}-1}.
$$

This number does not grow with $N$. Distinguishable particles would instead choose their spins independently, with bright fraction $1/(1+e^{\Delta/kT})$, close to one half for small $\Delta/kT$. For them there are many more ways to label which particles are bright, and that entropy competes with $N_b\Delta$. Identical bosons in one orbital lack those extra arrangements.

The comparison that matters is thus $N\Delta$ against $kT$. In the opposite limit, $N\Delta\ll kT$, all weights have $q^{N_b}\simeq1$. The distribution is then symmetric about $N/2$, and the preference for dark states disappears.

Excitons in higher orbitals form a thermal cloud that does contain bright states. For an ideal gas of mass $M_X$ in area $A$, the two-dimensional density of states is constant, and

$$
N_{\rm bright}
=\frac{2AM_X}{2\pi\hbar^2}\int_0^\infty
\frac{dE}{e^{(E+\Delta-\mu)/kT}-1}
=-\frac{2A}{\lambda^2}\ln\!\left[1-e^{-(\Delta-\mu)/kT}\right],
$$

where $\lambda^2=2\pi\hbar^2/(M_XkT)$. As $\mu$ approaches the lowest dark level at zero, this population stays finite. Further excitons must then enter dark states. In an infinite uniform area the dark thermal population diverges logarithmically, so an ideal gas has no condensate at $T>0$. A finite area cuts off the divergence.

## A biased 22 nm well

Take a 22 nm GaAs well at 30 kV/cm. With hard walls and the product envelope, the field pulls electron and hole 8.4 nm apart, which opposes biexciton formation but also weakens exchange. The well contact integral is $0.0158\ \mathrm{nm}^{-1}$. Without bias, identical ground states in hard walls would give $3/(2L)=0.068\ \mathrm{nm}^{-1}$ at the same width.

With $a_B=14.9$ nm and $|\phi(0)|^2=0.00109\ \mathrm{nm}^{-2}$, the contact density relative to the bulk is

$$
\pi(14.9)^3(0.00109)(0.0158)\simeq0.179 .
$$

A rough bulk splitting of $20\ \mu\mathrm{eV}$ then gives

$$
\Delta=0.75\times0.179\times20\ \mu\mathrm{eV}
\simeq2.7\ \mu\mathrm{eV}.
$$

This is an order-of-magnitude value, because the contact density depends on the small overlap of two wavefunction tails. Letting the electron-hole attraction correlate the motion along the growth axis raises $\Delta$ to about $7\ \mu\mathrm{eV}$ in hard walls. Replacing the walls by barriers of 200 meV for electrons and 130 meV for holes lets the carriers move farther apart, to 10.4 nm, and brings the correlated $\Delta$ back to about $2.8$–$2.9\ \mu\mathrm{eV}$. Both correlated values approach their limits slowly from below as more subbands are included, and are uncertain by about 5%. The two corrections are large and nearly cancel here, which need not happen in another well. The numbers below use the simple product value.

At 0.1 K, $kT=8.6\ \mu\mathrm{eV}$, so $\Delta/kT=0.31$. A density of $2\times10^{10}\ \mathrm{cm}^{-2}$ in a 10 µm square gives 20,000 excitons. Summing the ideal-gas occupations over the plane waves of this square, with periodic boundaries, gives:

- 15,676 dark excitons at zero momentum, or 78% of the total;
- 5.5 bright excitons at zero momentum;
- 845 bright excitons over all momenta.

The formula for one orbital gives $2/(e^{0.311}-1)\simeq5.5$, in agreement. Distinguishable particles at the same temperature would be 42% bright. For the thermal cloud, the logarithmic factor is 1.32, so the bright population of 845 corresponds to $2A/\lambda^2\simeq641$.

Temperature still matters, because it decides whether a condensate exists. At 1 K, with everything else fixed, $2A/\lambda^2$ is ten times larger and the logarithmic factor is about 3.5. The bright cloud could hold about 22,000 excitons before $\mu$ reached zero, and the lower-lying dark cloud could hold more. The 20,000 excitons would then fit into excited orbitals without a macroscopic condensate. A small $\Delta/kT$ permits a dark condensate but does not ensure condensation.

## What a real well changes

The width, field and density are plausible for GaAs exciton devices, while 0.1 K is a demanding temperature for the excitons themselves. The band parameters are rough typical values. The in-plane hole mass is the diagonal value $1/(\gamma_1+\gamma_2)=0.11\,m_0$, giving $M_X=0.18\,m_0$. Second-order coupling to the light-hole subbands raises the band-edge hole mass in this well to about $0.17\,m_0$. That would move $\Delta$ to about $3.1\ \mu\mathrm{eV}$, the bright cloud to about 1,000 excitons and the dark zero-momentum fraction from 78% to about 71%. An error in the bulk splitting changes $\Delta$ in proportion: half the assumed splitting gives $1.3\ \mu\mathrm{eV}$. Another severe simplification is the ideal gas. A capacitor estimate of the dipolar interaction, $e^2dn/(\epsilon_0\epsilon)$ with $d$ the electron-hole separation, is 2.3 meV, about 270 times $kT$. It shifts all four spin states together and so does not favour bright ones, but it can greatly change the thermal cloud. The same estimate gives a dimensionless coupling $M_Xe^2d/(\hbar^2\epsilon_0\epsilon)\simeq27$, far from the weak-coupling limit, so the mean-field spin argument is a guide for this gas and not a controlled calculation. The 78% is therefore a property of the ideal model, not a forecast for a sample.

Pairing is the main uncertainty in the spin argument. The repulsion between two parallel dipoles at the mean in-plane electron-hole distance, 18.5 nm, is 1.1 meV. This is comparable with a rough unbiased biexciton binding of 1 meV. The bias works against pairing, but this comparison does not prove that a bound pair is absent.

Diluteness also has a cost. Exchange can act between an electron in one exciton and a hole in another. Compared with exchange inside one exciton, its scale is the surrounding density divided by the internal contact density, $n/|\phi(0)|^2=0.18$. This suggests corrections of order $0.5\ \mu\mathrm{eV}$ to the spin energies. At higher density the separation into individual excitons and a fixed $\Delta$ loses its basis.

Light imposes a condition on time scales. At zero momentum, a sheet of dipoles with polarization $P$ produces the field $E=ik_0P/(2\epsilon_0\epsilon)$, where $k_0$ is the photon wave number in GaAs. The energy $-P^*E$ is imaginary, $-i\Gamma$, with

$$
\Gamma=\frac{e^2r^2k_0}{2\epsilon_0\epsilon}|\phi(0)|^2
\left|\int f_ef_h\,dz\right|^2 ,
$$

where $er$ is the interband dipole. With the product envelope, $\Gamma=1.6\ \mu\mathrm{eV}$, and the bright lifetime is $\hbar/(2\Gamma)\simeq200$ ps. Correlation along the growth axis would shorten it to about 75 ps in hard walls, while the finite barriers above bring it back to 170–180 ps. Spin relaxation must be faster than this for the equilibrium populations to apply. If it is, and all 845 bright excitons decay at the zero-momentum rate, they drain the gas on a scale of $(20000/845)\times200\ \mathrm{ps}\simeq5$ ns unless it is replenished. The statement thus concerns a quasi-equilibrium of excitons without a cavity, in which photons escape rather than join the equilibrium.

Two other perturbations act directly on the spins. The estimated light-hole weight is of order 1% (0.5% to 1.2%, depending on the energy denominators used), so the heavy-hole selection rule is good but not perfect. A magnetic field of 0.046 T makes $\mu_BB$ equal to $\Delta$. For an effective $g$-factor near one, fields of this size can reorder the four states. Whether the lowest one stays dark then depends on the electron and hole $g$-factors, so the zero-field argument is safe only well below that scale. Within these limits the small splitting suffices because it is paid once for every bright exciton in the condensate, while bosons sharing one orbital gain too little spin entropy to repay it. The numerical output gives the remaining inputs and estimates.

## Values computed for the example and the checks

```
Well width (input): 22 nm
Bias field (input): 30 kV/cm
Relative permittivity (rough input): 12.9
Electron mass (rough input): 0.067 m0
Luttinger parameters (rough inputs): 6.9 2.1 2.9
Bulk exchange splitting (rough input): 20 ueV
Temperature (input): 0.1 K
Exciton density (input): 2e+10 cm^-2
Square side (input): 10 um
Heavy-hole / bulk bright exchange factor: 0.75
Stretched-cell bright coupling / K: 0.19087
Total in-plane exciton mass: 0.17811 m0
Bulk exciton Bohr radius: 14.899 nm
Electron-hole separation: 8.366 nm
Well contact integral: 0.015823 nm^-1
Electron-hole envelope overlap: 0.42764
Exciton binding energy in well: 4.5988 meV
Mean in-plane electron-hole distance: 18.465 nm
In-plane contact density: 0.0010874 nm^-2
Contact density well / bulk: 0.17877
Bright-dark splitting Delta: 2.6815 ueV
Thermal energy kT: 8.6173 ueV
Delta / kT: 0.31118
Spin energy minimum, coupling -20: -5 Delta
Spin energy minimum, coupling +20: 8.1389e-12 Delta
Total excitons: 20000
Minus chemical potential / kT: 0.00012757
Dark excitons, all momenta: 19155
Bright excitons, all momenta: 845.42
Bright excitons from logarithm formula: 845.42
Dark excitons at zero momentum: 15676
Bright excitons at zero momentum: 5.4764
Dark condensate fraction of all excitons: 0.78381
Mean bright number from spin-state count: 5.4777
Large-number limit of that mean: 5.479
Bright fraction if distinguishable: 0.42283
Photon energy (rough input): 1.5 eV
Kane energy (rough input): 25 eV
Refractive index (rough input): 3.6
Bright radiative half-width: 1.6158 ueV
Bright radiative lifetime: 203.68 ps
Kinetic energy at light cone: 160.19 ueV
Dipolar mean-field shift (capacitor estimate): 2.347 meV
Biexciton binding without bias (rough input): 1 meV
Dipole repulsion at mean radius: 1.0776 meV
Diluteness n/|phi(0)|^2: 0.18392
Heavy-light hole splitting: 13.866 meV
Light-hole weight (estimate): 0.012242
Electron barrier (rough input): 200 meV
Electron tunnelling exponent: 37.454
Breakdown field (rough input): 400 kV/cm
Bias / breakdown field: 0.075
Magnetic field with muB*B = Delta: 0.046326 T
```
